# Shifts and rearrangement of Coulomb s levels by a short-range force: verification in Python

```python
# Zel'dovich rearrangement: s levels of H = -1/2 d2/dr2 - 1/r + V(r), hbar = mu = e^2/(4 pi eps0) = 1,
# V = -V0 for r < R (x = R sqrt(2 V0)), E = -1/(2 nu^2). f, g: regular / irregular Coulomb solutions entire in E,
# f = r+..., g = -2 f ln 2r + 1 + (2-4 gamma) r+...; outside the well u ~ g - K(E) f, K = 1/a_c - r_c E + ...
# Under test: levels obey 2 h(nu) = K, h = pi cot(pi nu) + s(nu), s = psi(nu) + 1/(2 nu) - ln nu;
# Deser-Trueman dE_n = (2a/n^3)[1 + 2a s(n) - 3a/n - a r_c/(2n^2)], a = a_c; nu_n slides n -> n-1 through 1/a_c = 0.
# Independent road: finite-element diagonalization of H (no Coulomb functions), ODE integration, finite differences.
import numpy as np, mpmath as mp
from numpy.polynomial.legendre import leggauss
from scipy.special import eval_legendre, digamma, sici, exp1
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.integrate import solve_ivp
from scipy import constants as sc
mp.mp.dps = 30
R = 0.01
gam = float(mp.euler)
pi = np.pi

def series(E, r):
    E, r = mp.mpf(E), mp.mpf(r)
    t2, t1, s2, s1 = mp.mpf(0), r, mp.mpf(1), (2 - 4*mp.euler)*r
    f, rf, S, rS = t1, t1, s2 + s1, s1
    A, B, k, tol = 2*r, 2*E*r*r, 2, r*mp.mpf(10)**-28
    while True:
        t = -(A*t1 + B*t2)/(k*(k - 1))
        s = ((4*k - 2)*t - A*s1 - B*s2)/(k*(k - 1))
        f += t; rf += k*t; S += s; rS += k*s
        if k > 6 and abs(t) + abs(t1) + abs(s) + abs(s1) < tol:
            break
        t2, t1, s2, s1, k = t1, t, s1, s, k + 1
    L = mp.log(2*r)
    return f, rf/r, S - 2*f*L, (rS - 2*f - 2*rf*L)/r

def ND(E, V0, Rw):
    f, fp, g, gp = series(E, Rw)
    u, up = series(mp.mpf(E) + V0, Rw)[:2]
    return gp*u - g*up, fp*u - f*up
def K(E, V0, Rw=R):
    N, D = ND(E, V0, Rw)
    return N/D
depth = lambda x, Rw=R: mp.mpf(x)**2/(2*mp.mpf(Rw)**2)
smooth = lambda nu: digamma(nu) + 0.5/nu - np.log(nu)
Cin = lambda y: gam + np.log(y) - sici(y)[1]
tg, wg = leggauss(32); tg = (tg + 1)/2; wg = wg/2
quad0 = lambda fn, b: sum(3*b*t*t*w*fn(b*t**3) for t, w in zip(tg, wg))
def phi0(K0, r):
    f, _, g, _ = series(0, r)
    return g - K0*f
def range_params(x):
    V0 = depth(x); K0 = K(0, V0)
    c = phi0(K0, R)/series(V0, R)[0]
    Iu = c*c*quad0(lambda r: series(V0, r)[0]**2, R)
    return float(K0), float(2*(quad0(lambda r: phi0(K0, r)**2, R) - Iu)), float(Iu)
def nu_exact(x, n):
    def F(nu):
        N, D = ND(-1/(2*mp.mpf(nu)**2), depth(x), R)
        nu = mp.mpf(nu); s = mp.digamma(nu) + 1/(2*nu) - mp.log(nu)
        return float(N*mp.sinpi(nu) - 2*D*(mp.pi*mp.cospi(nu) + s*mp.sinpi(nu)))
    return brentq(F, max(n - 1, 1e-3), n, xtol=1e-15, rtol=1e-14)
def nu_ere(K0, rc, n):
    F = lambda nu: (K0 + rc/(2*nu*nu) - 2*smooth(nu))*np.sin(pi*nu) - 2*pi*np.cos(pi*nu)
    return brentq(F, max(n - 1, 0.05), n, xtol=1e-14)

# finite elements: hat functions plus integrated Legendre bubbles
p = 14
edges = np.concatenate(([0], R*2.0**np.arange(10), np.linspace(R*512, 140, 19)[1:]))
ne = len(edges) - 1
xq, wq = leggauss(30)
val = [(1 - xq)/2, (1 + xq)/2] + [(eval_legendre(k, xq) - eval_legendre(k - 2, xq))/np.sqrt(4*k - 2) for k in range(2, p + 1)]
der = [-0.5 + 0*xq, 0.5 + 0*xq] + [np.sqrt(k - 0.5)*eval_legendre(k - 1, xq) for k in range(2, p + 1)]
B = np.zeros((30*ne, ne + 1 + ne*(p - 1))); dB = B.copy(); rq = np.zeros(30*ne); Wq = rq.copy()
for e in range(ne):
    hh = (edges[e + 1] - edges[e])/2; rows = slice(30*e, 30*e + 30)
    rq[rows] = edges[e] + hh*(xq + 1); Wq[rows] = hh*wq
    for j, col in enumerate([e, e + 1] + list(range(ne + 1 + e*(p - 1), ne + 1 + (e + 1)*(p - 1)))):
        B[rows, col] = val[j]; dB[rows, col] = der[j]/hh
keep = [i for i in range(B.shape[1]) if i not in (0, ne)]
B, dB = B[:, keep], dB[:, keep]
mat = lambda w: B.T @ (B*(Wq*w)[:, None])
S = mat(np.ones_like(rq)); H0 = 0.5*dB.T @ (dB*Wq[:, None]) - mat(1/rq)
Sin = mat((rq < R)*1.0); Sg = mat(np.exp(-(rq/R)**2))
def fem(V0, shape=Sin):
    H = H0 - float(V0)*shape
    w, v = eigh(H, S, subset_by_index=[0, 4])
    for i in range(5):
        c = np.linalg.solve(H - (w[i] - 1e-6*(1 + abs(w[i])))*S, S @ v[:, i])
        c /= np.sqrt(c @ S @ c); v[:, i] = c; w[i] = c @ H @ c
    return w[:4], v[:, :4]
nu_of = lambda E: 1/np.sqrt(-2*E)
nn = np.arange(1, 5); bohr = -0.5/nn**2
E0, v0 = fem(0)
assert np.max(abs(E0 - bohr)) < 1e-10
assert np.allclose((dB[0] @ v0)**2/(4*pi), 1/(pi*nn**3), rtol=1e-3)

# decaying solution, Wronskian, slope of h
hmp = lambda n: mp.pi*mp.cot(mp.pi*n) + mp.digamma(n) + 1/(2*n) - mp.log(n)
for nu, r in [(0.3, 0.05), (0.47, 0.7), (1.3, 2.0), (2.8, 3.0)]:
    nu = mp.mpf(nu); f, fp, g, gp = series(-1/(2*nu**2), r)
    assert abs(g*fp - f*gp - 1) < 1e-18
    assert abs(mp.gamma(1 - nu)*mp.whitw(nu, 0.5, 2*r/nu) - (g - 2*hmp(nu)*f)) < 1e-15
    slope = -mp.psi(1, 1 - nu) - 1/nu - 1/(2*nu**2)
    assert slope < 0 and abs(mp.diff(hmp, nu)/slope - 1) < 1e-12

xK = lambda target, Rw: brentq(lambda x: float(K(0, depth(x, Rw), Rw)) - target, 0.3, 4.0, xtol=1e-14)
xs = xK(0, R)
par, lev = {}, {}
for x in (1.0, xs, 2.5):
    K0, rc, Iu = par[x] = range_params(x); lev[x] = fem(depth(x)); d = mp.mpf('1e-3')
    assert abs(-(K(d, depth(x)) - K(-d, depth(x)))/(2*d)/rc - 1) < 1e-6
    assert abs((K(0, depth(x) + d) - K(0, depth(x) - d))/(2*d)/(2*Iu) - 1) < 1e-6
    for n in nn:
        E = lev[x][0][n - 1]
        assert abs(E + 0.5/nu_exact(x, int(n))**2) < 1e-8*(1 + abs(E))
        if not (x == 2.5 and n == 1):
            assert abs(nu_of(E) - nu_ere(K0, rc, n)) < 1e-5
Pin = lev[xs][1][:, 0] @ Sin @ lev[xs][1][:, 0]
assert abs((fem(depth(xs) + 1)[0][0] - fem(depth(xs) - 1)[0][0])/2/(-Pin) - 1) < 1e-4

print(f"R = {R} bohr; Trueman coefficient 2s(1)-3 = {2*smooth(1.0) - 3:.5f}")
shift1 = {}
for x, off in ((1.0, 0), (2.5, 1)):
    K0, rc, _ = par[x]; a = 1/K0; a_s = R*(1 - np.tan(x)/x)
    print(f"x = {x}: V0 = {float(depth(x)):.1f} hartree, a_s = {a_s:.6f}, a_c = {a:.6f}, r_c = {rc:.6f} bohr")
    pt = -float(depth(x))*(v0[:, 0] @ Sin @ v0[:, 0])
    assert abs(pt/(-4*float(depth(x))*R**3/3) - 1) < 2*R
    print(f"  n=1 first-order shift {pt:.6f}, 2 a_s = {2*a_s:.6f} hartree")
    for n in (1, 2, 3):
        dE = lev[x][0][n - 1 + off] + 0.5/n**2; des = 2*a/n**3
        tru = des*(1 + 2*a*smooth(n) - 3*a/n - a*rc/(2*n*n))
        assert abs(dE/des - 1) < 4*abs(a) and abs((dE - tru)/des) < 15*a*a
        assert abs(dE - tru) < abs(dE - des) < abs(dE - 2*a_s/n**3)
        print(f"  Bohr n={n} (level {n + off}): Deser {des:.7f}, Trueman {tru:.7f}, numerical {dE:.7f} hartree")
        if n == 1: shift1[x] = dE

# a_c against a_s
for x in (1.0, 2.5):
    Rw = 1e-5; q = 1/(1 - np.tan(x)/x)
    corr = -2*np.log(2*Rw) - 4*gam + 4*q - q*q + (1 - q)**2/np.sin(x)**2*Cin(2*x)
    assert abs(float(K(0, depth(x, Rw), Rw)) - q/Rw - corr) < 0.01
print(f"Cin(pi) = {Cin(pi):.5f}")
old = (1e9, 1e9)
for Rw in (1e-2, 1e-3, 1e-4):
    lead = -2*np.log(2*Rw) - 4*gam + Cin(pi); Kc = float(K(0, depth(pi/2, Rw), Rw))
    xc = xK(0, Rw); width = float(depth(xK(2*pi, Rw), Rw) - depth(xK(-2*pi, Rw), Rw))
    errs = (abs(Kc - lead), abs(width*Rw/(4*pi) - 1)); RL = Rw*abs(np.log(Rw))
    assert errs[0] < 10*RL and errs[1] < 6*RL and errs[0] < old[0] and errs[1] < old[1]
    assert abs((pi/2 - xc)/(2*Rw*lead/pi) - 1) < 8*RL
    old = errs
    print(f"R={Rw:g}: 1/a_c(pi/2) = {Kc:.4f}, leading {lead:.4f} 1/bohr; x* = {xc:.5f}, est {pi/2 - 2*Rw*lead/pi:.5f}")
    print(f"  dV0 R/(4 pi) = {width*Rw/(4*pi):.5f}; dV0/V0* = {width/float(depth(xc, Rw)):.5f}, 32R/pi = {32*Rw/pi:.5f}")

# rearrangement
xlo, xhi = xK(-2*pi, R), xK(2*pi, R)
print(f"V0* = {float(depth(xs)):.1f}, bare threshold {float(depth(pi/2)):.1f} hartree; r_c(x*) = {par[xs][1]:.6f} bohr")
print(f"window x = {xlo:.5f} to {xhi:.5f}, V0 = {float(depth(xlo)):.1f} to {float(depth(xhi)):.1f} hartree")
mlo, mhi = 4 - nu_of(fem(depth(xlo))[0][3]), 4 - nu_of(fem(depth(xhi))[0][3])
assert abs(mlo - 0.25) < 2e-3 and abs(mhi - 0.75) < 2e-3
print(f"level-4 quantum defect at window edges: {mlo:.5f}, {mhi:.5f}")
roots = np.array([nu_ere(0, 0, n) for n in nn])
assert np.max(abs(roots - nu_of(lev[xs][0]))) < 3e-3
print("roots of h: " + " ".join(f"{y:.5f}" for y in roots))
shown = [1.0, 1.4, xlo, xs, xhi, 1.7, 2.5, 4.0]
prev = bohr
for x in sorted(shown + [0.2, 0.6, 1.2, pi/2, 2.0, 3.0, 3.5, 4.4]):
    E, v = fem(depth(x)); nu = nu_of(E)
    assert np.all(E < prev) and np.all(nu < nn) and np.all(nu > nn - 1)
    for i in range(4):
        u = B @ v[:, i]; u = u[abs(u) > 1e-6*abs(u).max()]
        assert np.sum(u[1:]*u[:-1] < 0) == i
    prev = E
    if x in shown: print(f"x = {x:.5f}: nu_1..4 = " + " ".join(f"{y:.5f}" for y in nu))

# after binding: deep level, extra node, overlap
x = 2.5; E, v = lev[x]
y = brentq(lambda t: t/np.tan(t) + np.sqrt(x*x - t*t), pi/2, x - 1e-9); z = np.sqrt(x*x - y*y)
Eb = -z*z/(2*R*R)
inv_r = (Cin(2*y)/2 + np.sin(y)**2*np.exp(2*z)*exp1(2*z))/(R*(0.5 - np.sin(2*y)/(4*y) + np.sin(y)**2/(2*z)))
assert abs(E[0] - (Eb - inv_r)) < 5
u = B @ v[:, 1]; j = np.where(u[1:]*u[:-1] < 0)[0][0]
node = rq[j] - u[j]*(rq[j + 1] - rq[j])/(u[j + 1] - u[j]); ov = (v0[:, 0] @ S @ v[:, 1])**2
assert abs(node/(R*(1 - np.tan(x)/x)) - 1) < 0.05 and ov > 0.99
print(f"x = 2.5 deep level: bare well {Eb:.2f}, -<1/r> {-inv_r:.2f}, numerical {E[0]:.2f} hartree")
print(f"x = 2.5 level 2: node at {node:.5f} bohr, squared overlap with hydrogen 1s {ov:.5f}")

# zero of a_c
xr = brentq(lambda t: float(ND(0, depth(t), R)[1]), 4.0, 4.6, xtol=1e-15)
c = series(0, R)[0]/series(depth(xr), R)[0]
b = float(2*quad0(lambda r: series(0, r)[0]**2 - (c*series(depth(xr), r)[0])**2, R))
Er = fem(depth(xr))[0]
assert abs((Er[1] + 0.5)/(-b) - 1) < 0.01 and abs((Er[2] + 0.125)/(-b/32) - 1) < 0.05
assert abs(b/(-R**3/3) - 1) < 0.1
print(f"a_c = 0 at x = {xr:.5f}: b = {b:.4e}, -R^3/3 = {-R**3/3:.4e} bohr^3")
print(f"  shifts n=1 {Er[1] + 0.5:.4e}, n=2 {Er[2] + 0.125:.4e}, -b/32 = {-b/32:.4e} hartree")

# shape independence: V = -Vg exp(-r^2/R^2)
Vg = 2.5/(2*R*R); r0, r1 = 1e-6, 6*R
sol = solve_ivp(lambda r, w: [w[1], -2*(1/r + Vg*np.exp(-(r/R)**2))*w[0], w[0]**2], (r0, r1),
                [r0 - r0**2 - Vg*r0**3/3, 1 - 2*r0 - Vg*r0**2, r0**3/3], method='DOP853', rtol=1e-12, atol=1e-18)
uo, upo, Io = sol.y[:, -1]; f, fp, g, gp = series(0, r1)
Kg = float((gp*uo - g*upo)/(fp*uo - f*upo))
rg = float(2*(quad0(lambda r: phi0(Kg, r)**2, r1) - Io*(phi0(Kg, r1)/uo)**2))
ng = nu_of(fem(Vg, Sg)[0]); pred = np.array([nu_ere(Kg, rg, n) for n in nn])
assert np.max(abs(ng - pred)) < 1e-5 and abs(ng[0] - nu_ere(Kg, 0, 1)) > 1e-4
print(f"Gaussian Vg = {Vg:.0f} hartree: 1/a_c = {Kg:.5f} 1/bohr, r_c = {rg:.6f} bohr")
print("  nu numerical " + " ".join(f"{y:.6f}" for y in ng))
print("  nu formula   " + " ".join(f"{y:.6f}" for y in pred))

mu = sc.m_p/2
Eu = mu*sc.c**2*sc.alpha**2/sc.e; au = sc.hbar/(mu*sc.c*sc.alpha)*1e15
print(f"mu = m_p/2: hartree = {Eu/1e3:.4f} keV, bohr = {au:.4f} fm, R = {R*au:.4f} fm")
print(f"  V0* = {float(depth(xs))*Eu/1e6:.2f} MeV, window {float(depth(xhi) - depth(xlo))*Eu/1e6:.2f} MeV")
print(f"  shift near Bohr n=1: {shift1[1.0]*Eu:.2f} eV (x=1), {shift1[2.5]*Eu:.2f} eV (x=2.5)")
print("all good")
```

It prints:

```
R = 0.01 bohr; Trueman coefficient 2s(1)-3 = -3.15443
x = 1.0: V0 = 5000.0 hartree, a_s = -0.005574, a_c = -0.005714, r_c = 0.017450 bohr
  n=1 first-order shift -0.006567, 2 a_s = -0.011148 hartree
  Bohr n=1 (level 1): Deser -0.0114289, Trueman -0.0116355, numerical -0.0116341 hartree
  Bohr n=2 (level 2): Deser -0.0014286, Trueman -0.0014412, numerical -0.0014407 hartree
  Bohr n=3 (level 3): Deser -0.0004233, Trueman -0.0004258, numerical -0.0004256 hartree
x = 2.5: V0 = 31250.0 hartree, a_s = 0.012988, a_c = 0.011720, r_c = 0.006857 bohr
  n=1 first-order shift -0.041047, 2 a_s = 0.025976 hartree
  Bohr n=1 (level 2): Deser 0.0234399, Trueman 0.0225724, numerical 0.0225629 hartree
  Bohr n=2 (level 3): Deser 0.0029300, Trueman 0.0028771, numerical 0.0028728 hartree
  Bohr n=3 (level 4): Deser 0.0008681, Trueman 0.0008578, numerical 0.0008564 hartree
Cin(pi) = 1.64828
R=0.01: 1/a_c(pi/2) = 7.1306, leading 7.1635 1/bohr; x* = 1.52787, est 1.52519
  dV0 R/(4 pi) = 0.88505; dV0/V0* = 0.09529, 32R/pi = 0.10186
R=0.001: 1/a_c(pi/2) = 11.7654, leading 11.7686 1/bohr; x* = 1.56337, est 1.56330
  dV0 R/(4 pi) = 0.98006; dV0/V0* = 0.01008, 32R/pi = 0.01019
R=0.0001: 1/a_c(pi/2) = 16.3735, leading 16.3738 1/bohr; x* = 1.56976, est 1.56975
  dV0 R/(4 pi) = 0.99724; dV0/V0* = 0.00102, 32R/pi = 0.00102
V0* = 11671.9, bare threshold 12337.0 hartree; r_c(x*) = 0.010409 bohr
window x = 1.49278 to 1.56551, V0 = 11141.9 to 12254.1 hartree
level-4 quantum defect at window edges: 0.25031, 0.75041
roots of h: 0.46957 1.49637 2.49867 3.49932
x = 1.00000: nu_1..4 = 0.98857 1.98857 2.98857 3.98858
x = 1.40000: nu_1..4 = 0.92163 1.92205 2.92213 3.92215
x = 1.49278: nu_1..4 = 0.74282 1.74861 2.74943 3.74969
x = 1.52787: nu_1..4 = 0.46823 1.49625 2.49863 3.49929
x = 1.56551: nu_1..4 = 0.19687 1.24737 2.24916 3.24959
x = 1.70000: nu_1..4 = 0.04348 1.07650 2.07679 3.07685
x = 2.50000: nu_1..4 = 0.00753 1.02336 2.02339 3.02339
x = 4.00000: nu_1..4 = 0.00318 1.01326 2.01327 3.01327
x = 2.5 deep level: bare well -8664.54, -<1/r> -148.89, numerical -8813.62 hartree
x = 2.5 level 2: node at 0.01293 bohr, squared overlap with hydrogen 1s 0.99815
a_c = 0 at x = 4.48930: b = -3.2254e-07, -R^3/3 = -3.3333e-07 bohr^3
  shifts n=1 3.2255e-07, n=2 1.0079e-08, -b/32 = 1.0079e-08 hartree
Gaussian Vg = 12500 hartree: 1/a_c = -0.19930 1/bohr, r_c = 0.015235 bohr
  nu numerical 0.478943 1.506344 2.508711 3.509382
  nu formula   0.478943 1.506344 2.508711 3.509382
mu = m_p/2: hartree = 24.9821 keV, bohr = 57.6398 fm, R = 0.5764 fm
  V0* = 291.59 MeV, window 27.78 MeV
  shift near Bohr n=1: -290.64 eV (x=1), 563.67 eV (x=2.5)
all good
```
